**Worst-case background in a linear floating crossbar**

For an \(M\times N\) crossbar with ideal lines, the program tests that the total read current with a high-resistance cell selected, sneak paths included, is largest when every unselected cell has low resistance. The maximum conductance is \(g_H+k g_L\), where \(g_L\) and \(g_H\) are the low- and high-resistance-state conductances and \(k=(M-1)(N-1)/(M+N-1)\). The program asserts the variational principle, the two-sided monotonicity bound and the sensitivity formula on random networks. It enumerates all backgrounds of six small array shapes at two resistance ratios, and asserts the extreme patterns, the uniqueness of the worst high-state pattern and the threshold margin. It also solves circuits with a series load, with grounded lines and with resistive lines. For the 16×16 example, the output shows a worst high-state read current of 72.7 µA against a lowest low-state read current of 10.7 µA. Rough estimates of line resistance, cell nonlinearity, temperature and conductance spread do not remove this overlap.

## Numerical check

```python
"""
Result under test: in a linear crossbar with ideal lines, driven between one
row and one column while all other lines float, the total read current with a
high-resistance cell selected, sneak paths included, is largest when every
unselected cell has low resistance.

g_low, g_high : conductance of a cell in the low / high resistance state (S)
G             : current divided by voltage between the two driven lines (S)
u             : voltage across a cell divided by the read voltage
k             : (M-1)(N-1)/(M+N-1), sneak conductance of the all-low array
                in units of g_low, for M rows and N columns
The selected cell is at row 0, column 0 unless stated otherwise.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def laplacian(g):
    """Nodal matrix of ideal-line crossbars; rows come first, then columns."""
    M, N = g.shape[-2:]
    L = np.zeros(g.shape[:-2] + (M + N, M + N))
    L[..., :M, M:] = -g
    L[..., M:, :M] = -np.swapaxes(g, -1, -2)
    idx = np.arange(M + N)
    L[..., idx, idx] = -L.sum(axis=-1)
    return L


def potentials(L, fixed):
    """Solve Kirchhoff's current law with the nodes in 'fixed' held."""
    held = list(fixed)
    free = [i for i in range(L.shape[-1]) if i not in fixed]
    values = np.array([fixed[i] for i in held], dtype=float)
    free_rows = L[..., free, :]
    rhs = -(free_rows[..., held] @ values)
    phi = np.zeros(L.shape[:-1])
    phi[..., held] = values
    phi[..., free] = np.linalg.solve(free_rows[..., free], rhs[..., None])[..., 0]
    return phi


def cell_drops(phi, M):
    return phi[..., :M, None] - phi[..., None, M:]


def read_array(g):
    """Return G and all u for the floating read."""
    M = g.shape[-2]
    u = cell_drops(potentials(laplacian(g), {0: 1.0, M: 0.0}), M)
    return (g[..., 0, :] * u[..., 0, :]).sum(axis=-1), u


def uniform(M, N, selected, others):
    g = np.full((M, N), float(others))
    g[0, 0] = selected
    return g


def all_patterns(M, N, selected, g_low, g_high):
    """Every pattern of unselected cells; first is all high, last all low."""
    n = M * N - 1
    bits = (np.arange(2**n)[:, None] >> np.arange(n)) & 1
    g = np.empty((2**n, M * N))
    g[:, 0] = selected
    g[:, 1:] = np.where(bits == 1, g_low, g_high)
    return g.reshape(-1, M, N)


def k_factor(M, N):
    return (M - 1) * (N - 1) / (M + N - 1)


# Variational principle, two-sided bound and sensitivity on random networks
for _ in range(100):
    M, N = rng.integers(2, 7, size=2)
    g = rng.uniform(0.05, 2.0, (M, N))
    G, u = read_array(g)
    assert np.isclose((g * u**2).sum(), G, rtol=1e-10)
    phi = potentials(laplacian(g), {0: 1.0, M: 0.0})
    shift = rng.normal(size=M + N)
    shift[[0, M]] = 0.0
    trial_power = (g * cell_drops(phi + shift, M)**2).sum()
    excess = (g * cell_drops(shift, M)**2).sum()
    assert np.isclose(trial_power, G + excess, rtol=1e-10) and trial_power > G
    rise = rng.uniform(0, 3, (M, N)) * rng.integers(0, 2, (M, N))
    G2, u2 = read_array(g + rise)
    assert (rise * u2**2).sum() - 1e-11 <= G2 - G <= (rise * u**2).sum() + 1e-11
    i, j = rng.integers(M), rng.integers(N)
    step = np.zeros((M, N))
    step[i, j] = 1e-5
    slope = (read_array(g + step)[0] - read_array(g - step)[0]) / 2e-5
    assert np.isclose(slope, u[i, j]**2, rtol=1e-5, atol=1e-8)

# Group formulas for the all-low array
for M, N in [(2, 2), (2, 7), (5, 3), (16, 16), (20, 31)]:
    G, u = read_array(uniform(M, N, 0.01, 1.0))
    assert np.isclose(G, 0.01 + k_factor(M, N), rtol=1e-10)
    assert np.allclose(u[0, 1:], (M - 1) / (M + N - 1))
    assert np.allclose(u[1:, 0], (N - 1) / (M + N - 1))
    assert np.allclose(u[1:, 1:], -1 / (M + N - 1))

# Complete enumeration: extreme patterns, uniqueness, threshold margin
for M, N in [(2, 2), (2, 5), (3, 3), (3, 4), (4, 3), (4, 4)]:
    for g_off in (0.01, 0.2):
        G_high = read_array(all_patterns(M, N, g_off, 1.0, g_off))[0]
        G_low = read_array(all_patterns(M, N, 1.0, 1.0, g_off))[0]
        assert np.argmax(G_high) == len(G_high) - 1
        assert np.argmin(G_low) == 0
        gap = G_high[-1] - G_high[:-1].max()
        assert gap >= (1 - g_off) / (M + N - 1)**2 - 1e-12
        assert np.allclose(G_low - G_high, 1 - g_off, atol=1e-11)
        margin = G_low.min() - G_high.max()
        assert np.isclose(margin, (1 - k_factor(M, N)) * (1 - g_off), atol=1e-11)
        size_test = 2 - (M - 2) * (N - 2)
        if size_test == 0:
            assert abs(margin) < 1e-11
        else:
            assert np.sign(margin) == np.sign(size_test)


def loaded_output(g, g_load, ground_others=False):
    """Sense-column potential / drive voltage, with a load to ground."""
    M, N = g.shape[-2:]
    L = laplacian(g)
    L[..., M, M] += g_load
    fixed = {0: 1.0}
    if ground_others:
        fixed.update({i: 0.0 for i in range(1, M + N) if i != M})
    return potentials(L, fixed)[..., M]


# Series load: output and same-pattern swing, again by enumeration
for g_load in (0.1, 1.0, 10.0):
    off_cells = all_patterns(3, 3, 0.01, 1.0, 0.01)
    on_cells = all_patterns(3, 3, 1.0, 1.0, 0.01)
    out_off = loaded_output(off_cells, g_load)
    swing = loaded_output(on_cells, g_load) - out_off
    G = read_array(off_cells)[0]
    assert np.allclose(out_off, G / (G + g_load), rtol=1e-10)
    assert np.argmax(out_off) == len(G) - 1
    assert np.argmin(swing) == len(G) - 1

# Worked example: round parameters, rough regime of filamentary HfO2 cells
M = N = 16
R_low, R_high, V_read = 10e3, 1e6, 0.1
g_low, g_high = 1 / R_low, 1 / R_high
uA = 1e6
worst = uniform(M, N, g_high, g_low)
G_worst, u_worst = read_array(worst)
I_worst = V_read * G_worst
I_high_quiet = V_read * read_array(uniform(M, N, g_high, g_high))[0]
I_low_min = V_read * read_array(uniform(M, N, g_low, g_high))[0]
random_g = np.where(rng.random((500, M, N)) < 0.5, g_low, g_high)
random_g[:, 0, 0] = g_high
I_random = V_read * read_array(random_g)[0]
assert I_random.max() < I_worst

R_load = 10e3
swings = [V_read * (loaded_output(uniform(M, N, g_low, other), 1 / R_load)
                    - loaded_output(uniform(M, N, g_high, other), 1 / R_load))
          for other in (g_high, g_low)]
grounded = [V_read * loaded_output(uniform(M, N, g_high, other), 1 / R_load, True)
            for other in (g_high, g_low)]
assert grounded[0] > grounded[1]      # ordering reverses with grounded lines

small_high = V_read * read_array(all_patterns(3, 3, g_high, g_low, g_high))[0]
small_low = V_read * read_array(all_patterns(3, 3, g_low, g_low, g_high))[0]


def wired_G(g, r_segment, selected):
    """G with resistive lines; row driven at column 0, column sensed at row 0."""
    m, n = g.shape
    row_node = np.arange(m * n).reshape(m, n)
    col_node = row_node + m * n
    a = np.concatenate([row_node.ravel(), row_node[:, :-1].ravel(),
                        col_node[:-1].ravel()])
    b = np.concatenate([col_node.ravel(), row_node[:, 1:].ravel(),
                        col_node[1:].ravel()])
    c = np.concatenate([g.ravel(), np.full(len(a) - m * n, 1 / r_segment)])
    L = np.zeros((2 * m * n, 2 * m * n))
    np.add.at(L, (a, a), c)
    np.add.at(L, (b, b), c)
    np.add.at(L, (a, b), -c)
    np.add.at(L, (b, a), -c)
    drive, sense = int(row_node[selected[0], 0]), int(col_node[0, selected[1]])
    phi = potentials(L, {drive: 1.0, sense: 0.0})
    # all current must cross from rows to columns through the cells
    return (g * (phi[row_node] - phi[col_node])).sum()


# Line resistance from rough resistivity and geometry
resistivity, width, thickness = 4e-8, 50e-9, 100e-9
r_segment = resistivity * 2 * width / (width * thickness)
near, far = (0, 0), (M - 1, N - 1)
far_array = worst[::-1, ::-1].copy()  # high cell moved to the far corner
I_near = V_read * wired_G(worst, r_segment, near)
I_far = V_read * wired_G(far_array, r_segment, far)
assert np.isclose(wired_G(worst, 1e-3, near), G_worst, rtol=1e-3)
# At the near corner the sneak current crosses one more full-current segment
# on each selected line, so the near current is the lower one.
assert I_near < I_far < I_worst
# Sneak current alone (selected cell made negligible), small line resistance:
# the near-far difference must be two segments, up to higher-order terms.
r_small = 0.02
sneak_only = uniform(M, N, 1e-12, g_low)
extra_segments = (1 / wired_G(sneak_only, r_small, near)
                  - 1 / wired_G(sneak_only[::-1, ::-1], r_small, far)) / r_small
assert abs(extra_segments - 2) < 0.05
# Monotonicity with resistive lines: switch cells low in random order
g_path = np.full(M * N, g_high)
order = rng.permutation(M * N - 1)    # the far-corner selected cell stays high
path = [wired_G(g_path.reshape(M, N), r_segment, far)]
for start in range(0, len(order), 5):
    g_path[order[start:start + 5]] = g_low
    path.append(wired_G(g_path.reshape(M, N), r_segment, far))
assert np.all(np.diff(path) > -1e-10)  # allowance for rounding in the solver
assert np.isclose(V_read * path[-1], I_far, rtol=1e-8)


# Nonlinear cells: i = g V0 sinh(v/V0), all unselected cells low
def sinh_current(V0):
    groups = np.array([N - 1, (M - 1) * (N - 1), M - 1])

    def mismatch(I):
        return (V0 * np.arcsinh(I / (groups * g_low * V0))).sum() - V_read
    sneak = brentq(mismatch, 0.0, 10 * I_worst, xtol=1e-16)
    return sneak + g_high * V0 * np.sinh(V_read / V0)


V0 = 0.25
I_sinh = sinh_current(V0)
assert np.isclose(sinh_current(1e3), I_worst, rtol=1e-6)

# Temperature of use, spread, self-heating, line current density
T0, T_hot, tcr, E_act = 300.0, 358.0, 1e-3, 0.05
high_gain = np.exp(E_act * e_charge / k_boltzmann * (1 / T0 - 1 / T_hot))
low_gain = 1 / (1 + tcr * (T_hot - T0))
I_hot = V_read * read_array(uniform(M, N, g_high * high_gain, g_low * low_gain))[0]
I_low_hot = V_read * read_array(uniform(M, N, g_low * low_gain, g_high * high_gain))[0]
spread = 0.2
I_spread = [V_read * read_array(uniform(M, N, g_high, g_low * s))[0]
            for s in (1 - spread, 1 + spread)]
varied = g_low * rng.uniform(1 - spread, 1 + spread, (200, M, N))
varied[:, 0, 0] = g_high
I_varied = V_read * read_array(varied)[0]
assert I_spread[0] < I_varied.min() and I_varied.max() < I_spread[1]
R_thermal = 1e6
heating = V_read**2 * g_low * R_thermal
J_line = I_worst / (width * thickness) * 1e-4 / 1e6


def percent(I):
    return 100 * (I / I_worst - 1)


print(f"Array: {M} rows x {N} columns")
print(f"Low / high cell resistance: {R_low/1e3:.0f} / {R_high/1e3:.0f} kOhm")
print(f"Read voltage: {V_read:.2f} V")
print(f"k for 3x3, 3x4, 4x4: {k_factor(3,3):.4f}, {k_factor(3,4):.4f}, {k_factor(4,4):.4f}")
print(f"k for the example array: {k_factor(M,N):.4f}")
print(f"Current of high cell alone: {V_read*g_high*uA:.3f} uA")
print(f"Current of low cell alone: {V_read*g_low*uA:.3f} uA")
print(f"High cell, all others low (worst): {I_worst*uA:.3f} uA")
print(f"High cell, all others high: {I_high_quiet*uA:.3f} uA")
print(f"Low cell, all others high (its lowest): {I_low_min*uA:.3f} uA")
print(f"Fixed-threshold margin: {(I_low_min-I_worst)*uA:.3f} uA")
print(f"Sneak resistance, all others low: {1e-3/(G_worst-g_high):.4f} kOhm")
print(f"High cell, 500 random half-low patterns, mean: {I_random.mean()*uA:.2f} uA")
print(f"  same, smallest and largest: {I_random.min()*uA:.2f}, {I_random.max()*uA:.2f} uA")
print(f"Worst pattern, voltage on selected-row cells: {1e3*V_read*u_worst[0,1]:.2f} mV")
print(f"Worst pattern, voltage on selected-column cells: {1e3*V_read*u_worst[1,0]:.2f} mV")
print(f"Worst pattern, voltage size on other cells: {1e3*V_read*abs(u_worst[1,1]):.2f} mV")
print(f"3x3: number of patterns: {len(small_high)}")
print(f"3x3: largest read current with high cell selected: {small_high.max()*uA:.3f} uA")
print(f"3x3: next largest read current with high cell selected: {np.sort(small_high)[-2]*uA:.3f} uA")
print(f"3x3: guaranteed gap below the largest: {V_read*(g_low-g_high)/25*uA:.3f} uA")
print(f"3x3: smallest read current with low cell selected: {small_low.min()*uA:.3f} uA")
print(f"3x3: fixed-threshold margin: {(small_low.min()-small_high.max())*uA:.3f} uA")
print(f"Load resistance: {R_load/1e3:.0f} kOhm")
print(f"Loaded swing, others all high / all low: {swings[0]*1e3:.3f} / {swings[1]*1e3:.3f} mV")
print(f"Grounded lines, high-cell output, others high: {grounded[0]*1e3:.4f} mV")
print(f"Grounded lines, high-cell output, others low: {grounded[1]*1e3:.4f} mV")
print(f"Rough line resistivity: {resistivity*1e8:.1f} uOhm cm")
print(f"Line width / thickness: {width*1e9:.0f} / {thickness*1e9:.0f} nm")
print(f"Line resistance per cell pitch: {r_segment:.2f} Ohm")
print(f"Worst current with lines, near corner: {I_near*uA:.3f} uA ({percent(I_near):+.2f} %)")
print(f"Worst current with lines, far corner: {I_far*uA:.3f} uA ({percent(I_far):+.2f} %)")
print(f"Extra sneak-path resistance, near corner: {extra_segments:.3f} segments")
print(f"Rough sinh voltage scale: {V0:.2f} V")
print(f"All-low current with sinh cells: {I_sinh*uA:.3f} uA ({percent(I_sinh):+.2f} %)")
print(f"Temperatures compared: {T0:.0f} and {T_hot:.0f} K")
print(f"Rough low-state temperature coefficient: {tcr:.4f} 1/K")
print(f"Rough high-state activation energy: {E_act:.2f} eV")
print(f"High-state conductance factor when hot: {high_gain:.3f}")
print(f"Worst read current with high cell selected, when hot: {I_hot*uA:.3f} uA ({percent(I_hot):+.2f} %)")
print(f"Lowest read current with low cell selected, when hot: {I_low_hot*uA:.3f} uA")
print(f"Low-state conductance spread: +/-{100*spread:.0f} %")
print(f"Worst-current bounds with spread: {I_spread[0]*uA:.2f} to {I_spread[1]*uA:.2f} uA")
print(f"Assumed thermal resistance of a cell (low for a nanometre filament): {R_thermal:.0e} K/W")
print(f"Heating of a low cell at full read voltage: {heating:.2f} K")
print(f"Current density in selected line: {J_line:.2f} MA/cm2")
print("all good")
```

Printed output:

```
Array: 16 rows x 16 columns
Low / high cell resistance: 10 / 1000 kOhm
Read voltage: 0.10 V
k for 3x3, 3x4, 4x4: 0.8000, 1.0000, 1.2857
k for the example array: 7.2581
Current of high cell alone: 0.100 uA
Current of low cell alone: 10.000 uA
High cell, all others low (worst): 72.681 uA
High cell, all others high: 0.826 uA
Low cell, all others high (its lowest): 10.726 uA
Fixed-threshold margin: -61.955 uA
Sneak resistance, all others low: 1.3778 kOhm
High cell, 500 random half-low patterns, mean: 33.42 uA
  same, smallest and largest: 15.05, 53.12 uA
Worst pattern, voltage on selected-row cells: 48.39 mV
Worst pattern, voltage on selected-column cells: 48.39 mV
Worst pattern, voltage size on other cells: 3.23 mV
3x3: number of patterns: 256
3x3: largest read current with high cell selected: 8.100 uA
3x3: next largest read current with high cell selected: 7.261 uA
3x3: guaranteed gap below the largest: 0.396 uA
3x3: smallest read current with low cell selected: 10.080 uA
3x3: fixed-threshold margin: 1.980 uA
Load resistance: 10 kOhm
Loaded swing, others all high / all low: 44.123 / 1.293 mV
Grounded lines, high-cell output, others high: 0.8621 mV
Grounded lines, high-cell output, others low: 0.0625 mV
Rough line resistivity: 4.0 uOhm cm
Line width / thickness: 50 / 100 nm
Line resistance per cell pitch: 0.80 Ohm
Worst current with lines, near corner: 72.189 uA (-0.68 %)
Worst current with lines, far corner: 72.271 uA (-0.56 %)
Extra sneak-path resistance, near corner: 2.000 segments
Rough sinh voltage scale: 0.25 V
All-low current with sinh cells: 73.122 uA (+0.61 %)
Temperatures compared: 300 and 358 K
Rough low-state temperature coefficient: 0.0010 1/K
Rough high-state activation energy: 0.05 eV
High-state conductance factor when hot: 1.368
Worst read current with high cell selected, when hot: 68.739 uA (-5.42 %)
Lowest read current with low cell selected, when hot: 10.445 uA
Low-state conductance spread: +/-20 %
Worst-current bounds with spread: 58.16 to 87.20 uA
Assumed thermal resistance of a cell (low for a nanometre filament): 1e+06 K/W
Heating of a low cell at full read voltage: 1.00 K
Current density in selected line: 1.45 MA/cm2
all good
```
